# Closed-Form Sampling of the Polar-Optical Scattering Angle in a Parabolic Band

Suppose a transport simulation must choose the direction of an electron that has just emitted a polar optical phonon. The scattering probability contains $1/q^2$, where $q$ is the phonon wave number, so small deflections are favoured. A simple scheme draws $\cos\theta$ uniformly and accepts it with probability $q_{\min}^2/q^2$. For a 0.15 eV electron with the GaAs-like parameters used below, this accepts 2.5% of the trials: about forty are spent on each event. Skipping the rejection and keeping the isotropic direction is fast but wrong. The electron would then lose, on average, all of its forward momentum per emission, whereas the correct law gives a loss of 45%.

The waste comes from proposing angles with no regard to the peak. The cure is to find a variable in which the peak is flat.

## What fixes the angular law

Take a spherical parabolic band, $E=\hbar^2k^2/2m$, and a phonon of fixed energy $\hbar\omega$. Primes denote the state after scattering:

$$E'=E\pm\hbar\omega,\qquad \mathbf k'=\mathbf k\pm\mathbf q,$$

with the upper sign for absorption and the lower for emission. Emission requires $E>\hbar\omega$. In both cases $q=|\mathbf k-\mathbf k'|$.

The coupling strength follows from the force that the lattice transmits between two fixed electrons. Let the coupling to mode $\mathbf q$ be $M_q\rho_q a_q+\text{h.c.}$, with $\rho_q=e^{i\mathbf q\cdot\mathbf r_1}+e^{i\mathbf q\cdot\mathbf r_2}$. Completing the square in $\hbar\omega a_q^\dagger a_q+M_q\rho_qa_q+\text{h.c.}$ lowers the energy by $|M_q|^2|\rho_q|^2/\hbar\omega$. Since $|\rho_q|^2=2+2\cos(\mathbf q\cdot\mathbf R)$ with $\mathbf R=\mathbf r_1-\mathbf r_2$, the interaction part is

$$-\sum_{\mathbf q}\frac{2|M_q|^2}{\hbar\omega}\cos(\mathbf q\cdot\mathbf R).$$

It must equal the Coulomb energy with the static dielectric constant $\varepsilon_s$ minus that with the high-frequency constant $\varepsilon_\infty$, because the difference between the two is the lattice response. In a volume $V$ the Coulomb energy is $\sum_{\mathbf q}e^2\cos(\mathbf q\cdot\mathbf R)/(V\varepsilon_0\varepsilon q^2)$. Comparing terms gives

$$|M_q|^2=\frac{e^2\hbar\omega}{2V\varepsilon_0q^2}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right)\equiv\frac{C}{Vq^2}.$$

The phonon operators contribute a factor $n=N$ for absorption and $n=N+1$ for emission, where $N=1/(e^{\hbar\omega/k_BT}-1)$. The golden rule, with empty final states and conserved spin, reads

$$W=\frac{2\pi}{\hbar}\,\frac{V}{(2\pi)^3}\int d^3k'\,\frac{Cn}{Vq^2}\,\delta(E_{k'}-E\mp\hbar\omega).$$

The azimuth gives $2\pi$. From $dE_{k'}=\hbar^2k'dk'/m$ we have $k'^2dk'=(mk'/\hbar^2)\,dE_{k'}$, and the delta function fixes $k'$. With $\mu=\cos\theta$,

$$W=\frac{Cnmk'}{2\pi\hbar^3}\int_{-1}^{1}\frac{d\mu}{k^2+k'^2-2kk'\mu}.$$

Everything outside the integral is independent of angle. The density of $\mu$ is therefore proportional to $1/q^2$, and that of $\theta$ to $\sin\theta/q^2$.

## Flattening the peak

Separate the smallest value of $q^2$ from the rest:

$$q^2=(k-k')^2+2kk'(1-\mu)=(k-k')^2\,[1+f(1-\mu)],$$

$$f=\frac{2kk'}{(k-k')^2}=\frac{2\sqrt{EE'}}{(\sqrt E-\sqrt{E'})^2}.$$

The second form of $f$ holds because $k\propto\sqrt E$ in a parabolic band. To normalise, integrate:

$$\int_{-1}^{1}\frac{d\mu}{1+f-f\mu}=\left[-\frac{\ln(1+f-f\mu)}{f}\right]_{-1}^{1}=\frac{\ln(1+2f)}{f}.$$

Hence, with $L=\ln(1+2f)$,

$$p(\mu)=\frac{f}{L\,(1+f-f\mu)}.$$

The probability of an angle no larger than $\theta$ is the integral of $p$ from $\cos\theta$ to 1:

$$F(\theta)=\frac{\ln[1+f(1-\cos\theta)]}{\ln(1+2f)}.$$

It rises steadily from 0 at $\theta=0$ to 1 at $\theta=\pi$. If $r$ is uniform on $[0,1)$ and $\theta$ is defined by $F(\theta)=r$, the probability that $\theta\le t$ equals the probability that $r\le F(t)$, which is $F(t)$. So $\theta$ has the required law. Solving $1+f(1-\cos\theta)=(1+2f)^r$ gives

$$\boxed{\,1-\cos\theta=\frac{(1+2f)^r-1}{f}\,}$$

One random number now gives one angle, with no rejection.

The flat variable can be read off. Since

$$1+2f=\frac{(k-k')^2+4kk'}{(k-k')^2}=\left(\frac{k+k'}{k-k'}\right)^2=\left(\frac{q_{\max}}{q_{\min}}\right)^2,$$

and $q^2=q_{\min}^2(1+2f)^r$, the draw is equivalent to

$$q=q_{\min}\left(\frac{q_{\max}}{q_{\min}}\right)^r .$$

The logarithm of the phonon wave number is uniform: each factor of two in $q$ within the allowed range is equally likely.

The same logarithm sets the total rate. The integral in $W$ equals $L/[f(k-k')^2]=L/(2kk')$, and $L/2=\ln[(k+k')/|k-k'|]$, so

$$W=\frac{e^2m\omega n}{4\pi\varepsilon_0\hbar^2k}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right)\ln\frac{k+k'}{|k-k'|}.$$

The cost of the rejection scheme also follows. Its acceptance is the mean of $q_{\min}^2/q^2$ over uniform $\mu$:

$$\frac12\int_{-1}^{1}\frac{d\mu}{1+f(1-\mu)}=\frac{\ln(1+2f)}{2f},$$

which falls as the peak sharpens.

## What "forward-peaked" means

Per unit solid angle, the density is largest at $\theta=0$ and exceeds its value at $\theta=\pi$ by the factor $1+2f$. A histogram in $\theta$ looks different, because the solid angle available near $\theta=0$ vanishes as $\sin\theta$. The derivative of $\sin\theta/(1+f-f\cos\theta)$ has the numerator

$$\cos\theta\,(1+f-f\cos\theta)-f\sin^2\theta=(1+f)\cos\theta-f,$$

so the histogram peaks at $\cos\theta=f/(1+f)$. A histogram that falls towards zero at $\theta=0$ is therefore no sign of a fault.

For the mean, write $\mu=[(1+f)-(1+f-f\mu)]/f$. The average of the second bracket is $\int(f/L)\,d\mu=2f/L$, which gives

$$\langle\cos\theta\rangle=\frac{1+f}{f}-\frac{2}{\ln(1+2f)}.$$

The final momentum along the old direction is $\hbar k'\cos\theta$, so the mean fractional loss of forward momentum is $1-(k'/k)\langle\cos\theta\rangle$.

Two limits show the range of behaviour.

**Near the emission threshold**, $E'\to0$ and $f\to0$. Expanding the density to first order gives $p\approx\frac12(1+f\mu)$, so $\langle\cos\theta\rangle\approx f/3$. The scattering becomes isotropic because $q\approx k$ whatever the direction of the short vector $\mathbf k'$.

**At high energy**, $E\gg\hbar\omega$, use $(\sqrt E-\sqrt{E'})^2=(\hbar\omega)^2/(\sqrt E+\sqrt{E'})^2$ to find $f\approx8(E/\hbar\omega)^2$. The most probable angle is then about $\sqrt{2/f}\approx\hbar\omega/2E$. The median, from $r=1/2$, satisfies $\theta^2/2\approx\sqrt{2/f}$ and shrinks only as $E^{-1/2}$. The mean cosine approaches 1 more slowly still, as $1-2/L$. For emission it is 0.11 at 0.037 eV, 0.57 at 0.100 eV and 0.70 at 0.250 eV, with the phonon energy held at 36 meV. A sharp peak thus coexists with a long tail of large deflections.

## Where a literal implementation loses digits

The formula is correct in real arithmetic, but two subtractions deserve care.

At high energy, $\sqrt E-\sqrt{E'}$ subtracts nearly equal numbers; in double precision the loss is harmless at device energies (a relative error in $f$ of order $10^{-14}$ near 1 eV), but it costs nothing to avoid. The identity just used removes the subtraction:

$$f=\frac{2\sqrt{EE'}\,(\sqrt E+\sqrt{E'})^2}{(\hbar\omega)^2}.$$

Near threshold, $(1+2f)^r-1$ is a small difference. A relative rounding error $\delta$ in $1+2f$ becomes an error of order $\delta/f$ in the cosine. The remedy is to compute

$$w\equiv1-\cos\theta=\frac{\operatorname{expm1}[\,r\operatorname{log1p}(2f)\,]}{f},$$

where $\operatorname{log1p}(x)=\ln(1+x)$ and $\operatorname{expm1}(x)=e^x-1$ are library functions that stay accurate for small $x$. At $f=10^{-7}$, over 19 values of $r$ and against 40-digit arithmetic, the largest cosine error is $2.6\times10^{-9}$ for the direct form and $3.2\times10^{-16}$ for this one. In double precision the first error would not be visible in a histogram; with fewer digits $\delta$ is larger and the loss grows in proportion.

At $f=0$ the limit $w=2r$ must be coded separately. This case arises for absorption by an electron at rest, where the rate formula is also $0/0$ and $k^{-1}\ln[(k+k')/|k-k'|]$ must be replaced by its limit $2/k'$. Emission exactly at threshold also has $f=0$, but its rate is zero.

Keeping $w$ rather than $\cos\theta$ helps once more: $\sin\theta=\sqrt{(1-\cos\theta)(1+\cos\theta)}=\sqrt{w(2-w)}$ needs no subtraction from 1 at small angles.

## The complete event

The angle is measured from the old direction $\mathbf u=\mathbf k/k$, not from a laboratory axis. For one event:

1. Choose absorption or emission in proportion to their rates, and set $E'$. Exclude emission if $E\le\hbar\omega$.
2. Compute $f$ from the stable form.
3. Draw $r$, and compute $w$. Cap $w$ at 2 to guard against rounding.
4. Draw an independent azimuth $\phi$, uniform on $[0,2\pi)$. It is uniform because $q$ does not depend on it.
5. Let $\mathbf a$ be the coordinate axis along which $\mathbf u$ has its smallest component in magnitude. Set $\mathbf e_1=\mathbf a\times\mathbf u/|\mathbf a\times\mathbf u|$ and $\mathbf e_2=\mathbf u\times\mathbf e_1$.
6. Set the new wavevector to
$$\mathbf k'=k'\left[\sqrt{w(2-w)}\,(\cos\phi\,\mathbf e_1+\sin\phi\,\mathbf e_2)+(1-w)\,\mathbf u\right].$$

The choice of $\mathbf a$ keeps the cross product away from zero: the smallest component of a unit vector is at most $1/\sqrt3$ in magnitude, so $|\mathbf a\times\mathbf u|\ge\sqrt{2/3}$. For an electron at rest, where $\mathbf u$ is undefined, any unit vector will serve.

## A hot electron in a GaAs-like channel

Take $m=0.067\,m_e$, $\hbar\omega=36$ meV, $\varepsilon_\infty=10.9$, $\varepsilon_s=12.9$, $T=300$ K and $E=0.150$ eV. For emission, $E'=0.114$ eV and $k'/k=\sqrt{0.114/0.150}=0.8718$. Dividing the numerator and denominator of $f$ by $k^2$,

$$f=\frac{2(0.8718)}{(1-0.8718)^2}\approx106,\qquad 1+2f\approx213,\qquad L\approx5.362.$$

The most probable angle is $7.8^\circ$, while the median is $29^\circ$. The mean cosine is

$$\langle\cos\theta\rangle=\frac{107.05}{106.05}-\frac{2}{5.362}=0.636,$$

and the forward momentum lost per emission is $1-0.8718\times0.6364=0.445$.

A single draw with $r=0.3$ gives $213.1^{0.3}=4.995$, so $1-\cos\theta=3.995/106.05=0.0377$ and $\theta=15.8^\circ$. The equivalent route through $q$ starts from $q_{\min}=0.0659$ nm⁻¹ and $q_{\max}=0.9613$ nm⁻¹, and gives $q=0.147$ nm⁻¹.

The rates are $6.84\times10^{12}$ s⁻¹ for emission and $1.85\times10^{12}$ s⁻¹ for absorption, so 79% of the polar-optical events are emissions.

## Does the histogram follow the law?

The expected content of a bin is the difference of $F$ at its edges. For $0$–$10^\circ$, $1-\cos10^\circ=0.01519$, so

$$F(10^\circ)=\frac{\ln(1+106.05\times0.01519)}{5.362}=0.179.$$

For 400 000 sampled emissions the comparison is:

| Angle | Sample | Analytic |
|---|---:|---:|
| 0–10° | 0.1794 | 0.1790 |
| 10–30° | 0.3284 | 0.3286 |
| 30–60° | 0.2362 | 0.2364 |
| 60–90° | 0.1277 | 0.1275 |
| 90–180° | 0.1283 | 0.1284 |

The standard error of the first fraction is $\sqrt{0.179\times0.821/400\,000}=0.0006$, larger than the difference of 0.0004. Half of the events lie below $30^\circ$, yet 13% go backwards.

A stricter test uses 36 bins of $5^\circ$, with expected counts $n_i$ obtained by integrating $\sin\theta/|\mathbf k-\mathbf k'|^2$ numerically. The statistic $\chi^2=\sum_i(\text{count}_i-n_i)^2/n_i$ has 35 degrees of freedom because the total is fixed. It is 42.6 for emission, with a probability of 0.175 that chance alone gives a value at least as large, and 29.2 for absorption, with probability 0.74. Neither gives reason to doubt the sampler. The test can detect a plausible programming error: the emission sample compared with the absorption law, for which $f\approx173$, gives $\chi^2=4810$.

A histogram built from the same angular kernel cannot show that the kernel follows from the golden rule. To check that step, the rate and mean cosine were summed directly over phonon wavevectors, with the energy delta function replaced by a Gaussian of standard deviation $0.005E$. For emission the sum gives $6.842\times10^{12}$ s⁻¹ against $6.841\times10^{12}$ s⁻¹ from the formula, and a mean cosine of 0.6364 from both. The sum and the formula share the same $1/q^2$ coupling, so this checks the reduction to an angular law, not the coupling itself.

The rotation needs its own test, since a correct $\theta$ can still be attached to the wrong axis. Computing $q=|\mathbf k-\mathbf k'|$ from the final vectors and testing $\ln q$ for uniformity gives a probability of 0.35 for an initial direction along $z$. That case alone could not reveal an angle wrongly measured from the laboratory $z$ axis, so the test was also made for an oblique direction, along $(0.3,-0.5,0.81)$. There too the probability exceeded the program's rejection threshold of $10^{-4}$.

## The real channel, and how to repair the law

The material parameters are rough typical values for the $\Gamma$ valley of GaAs, and a doping of $10^{17}$ cm⁻³ is representative of a doped transistor channel. At that density, screening of the coupling by the other carriers is worth estimating. The Debye length computed with $\varepsilon_s$ is 13.6 nm (12.5 nm with $\varepsilon_\infty$), so its inverse $\kappa$ is $1.1\,q_{\min}$: static screening would act where the forward peak lies. Static screening divides the potential by $1+\kappa^2/q^2$ and changes $1/q^2$ to $q^2/(q^2+\kappa^2)^2$. The mean cosine for emission drops from 0.64 to 0.54 and the rate is multiplied by 0.75. These static figures do not describe this channel, at small $q$ not even in sign, because the carriers must respond at the phonon frequency, and their plasma energy of 14 meV is below the phonon's 36 meV. At long wavelength their dielectric factor is then $1-(\omega_p/\omega)^2\approx0.85$, less than one, so the coupling at small $q$ is enhanced rather than weakened. A random-phase estimate at the phonon frequency, with Maxwellian carriers and without plasmon–phonon mixing, raises the squared coupling near $q_{\min}$ by a factor of about 1.7 with $\varepsilon_\infty$ as background (1.55 with $\varepsilon_s$) and lowers it by up to 9% at larger $q$; the rate rises by 9% (7%) and the mean cosine to about 0.67. Once mixing is included, phonon emission and carrier–carrier scattering share one response function near the phonon energy, and the net change depends on how the two are separated, so the sign of this small net change is not established here. The static law below serves as an example of the method, not as the correction for this density.

The closed form remains useful as a proposal whenever the corrected law is bounded by a known multiple of $1/q^2$. The ratio of the statically screened law to the unscreened one is

$$\frac{q^2/(q^2+\kappa^2)^2}{1/q^2}=\left(\frac{q^2}{q^2+\kappa^2}\right)^2\le1.$$

Draw $q$ from the unscreened law and accept it with this probability. The mean acceptance is the rate factor, 0.75. If events are generated at the unscreened rate, a rejected draw means that no scattering occurs; if they are generated at the screened rate, draw again. When the ratio exceeds 1, as it does for the dynamic response, divide it by an upper bound $B$ (1.75 suffices for the estimate above, whose ratio peaks at about 1.71 near $1.1\,q_{\min}$) to obtain the acceptance probability and generate events at $B$ times the unscreened rate.

Nonparabolicity can be treated in the same way. In a spinless model with one $s$ state and $p$ states lying a gap $E_g$ below it, coupled by $Pk$, the upper band obeys $E(E+E_g)=P^2k^2$. Matching the band-edge mass gives $E(1+\alpha E)=\hbar^2k^2/2m$ with $\alpha=1/E_g$. The ratio of $p$ to $s$ weight is $P^2k^2/(E+E_g)^2=E/(E+E_g)$, so the weights are

$$a^2=\frac{1+\alpha E}{1+2\alpha E},\qquad c^2=\frac{\alpha E}{1+2\alpha E}.$$

The $p$ part points along $\mathbf k$, which multiplies $1/q^2$ by $(aa'+cc'\cos\theta)^2\le1$. One uses $f=2kk'/(k-k')^2$ with the new wave numbers and accepts with this overlap. The proposal rate changes as well: it is the formula for $W$ with the new wave numbers, multiplied by the density-of-states factor $1+2\alpha E'$. In the case below it is 1.07 times the parabolic rate and the mean acceptance is 0.94, so the small net change is a near cancellation. For $E_g=1.42$ eV the mean cosine becomes 0.66 and the emission rate changes by 1%, without screening.

The remaining corrections are of different kinds. The final state is occupied with probability 0.003 if the other carriers are in equilibrium at 300 K, so blocking is negligible here. The polar-optical rate alone implies an energy broadening $\hbar W=5.7$ meV, or 16% of the phonon energy, so energy conservation is not sharp; smearing the final energy by a Lorentzian of this width, cut off at $\pm30$ meV, changes the emission rate by about 1% and the mean cosine by 0.003. The electron is 0.14 eV below the rough L-valley threshold of 0.29 eV; well above it, intervalley events must be added. Impurity scattering is likewise a separate event with its own angular law. In a channel thin enough to form distinct subbands, the three-dimensional sum over final states no longer applies, and the angular law must be derived afresh.

## Numbers as computed

```
effective mass: 0.067 m_e; phonon energy: 36.0 meV
dielectric constants, high-frequency and static: 10.9, 12.9
temperature: 300 K; density: 1.0e+17 cm^-3
electron energy: 0.150 eV; wave number k: 0.5136 nm^-1
phonon occupation N: 0.3306
emission: final energy 0.114 eV, kf/k 0.8718, f 106.05
emission: mean cosine, formula 0.6364, wavevector sum 0.6364, sample 0.6367
emission: rate, formula 6.8410e+12 s^-1, wavevector sum 6.8416e+12 s^-1
emission: chi-square 42.6 for 35 degrees of freedom, p-value 0.175
absorption: final energy 0.186 eV, kf/k 1.1136, f 172.72
absorption: mean cosine, formula 0.6638, wavevector sum 0.6640, sample 0.6638
absorption: rate, formula 1.8536e+12 s^-1, wavevector sum 1.8536e+12 s^-1
absorption: chi-square 29.2 for 35 degrees of freedom, p-value 0.742
emission share of polar-optical events: 0.787
chi-square of emission data against absorption law: 4810
Emission below:
forward/backward ratio per solid angle 1+2f: 213.1
most probable angle: 7.84 deg; median: 29.33 deg
smallest and largest q: 0.0659, 0.9613 nm^-1
one draw r = 0.3: cosine 0.96233, angle 15.78 deg, q 0.1472 nm^-1
number of sampled events: 400000
fraction 0-10 deg: sample 0.1794, analytic 0.1790
fraction 10-30 deg: sample 0.3284, analytic 0.3286
fraction 30-60 deg: sample 0.2362, analytic 0.2364
fraction 60-90 deg: sample 0.1277, analytic 0.1275
fraction 90-180 deg: sample 0.1283, analytic 0.1284
forward momentum lost per event: formula 0.4452, sample 0.4449
p-value for uniform ln q from final vectors: 0.346
rejection acceptance: formula 0.0253, counted 0.0252
emission at 0.037 eV: f 0.471, mean cosine 0.1098
emission at 0.050 eV: f 4.774, mean cosine 0.3605
emission at 0.100 eV: f 40.000, mean cosine 0.5699
emission at 0.150 eV: f 106.053, mean cosine 0.6364
emission at 0.250 eV: f 330.746, mean cosine 0.6951
largest cosine error at f = 1e-07: direct form 2.6e-09, stable form 3.2e-16
Neglected effects, emission:
gap 1.42 eV, nonparabolicity 0.704 eV^-1: mean cosine 0.6638, rate factor 1.010
Debye length: 13.58 nm; kappa/q_min: 1.119
static screening: mean cosine 0.5354, rate factor 0.747
plasma energy: 13.74 meV
occupation of final state: 0.00302
collision broadening hbar*W: 5.72 meV
L-valley threshold 0.29 eV minus electron energy: 0.140 eV
largest q over 2 pi/a (a = 0.565 nm): 0.0864
```
